# Ground level of a nonparabolic electron in a 5 nm well

## Problem

An electron in a semiconductor layer of width $L = 5$ nm is confined by impenetrable walls. Its energy $E$, measured from the conduction-band edge, is related to its wavevector $k$ by

$$E(1+\alpha E)=\frac{\hbar^2k^2}{2m},\qquad \alpha = 0.64\ \text{eV}^{-1},\qquad m = 0.067\,m_e .$$

Here $m$ is the band-edge mass and $m_e$ the free-electron mass. The well is flat and nearly empty of other electrons, and the electron has no wavevector in the plane of the layer. Use $\hbar^2/(2m_e)=0.038100$ eV nm².

1. Find the ground level $E_0$ for a parabolic band ($\alpha=0$), then the ground level $E_1$ for the given $\alpha$.
2. Show from a two-band model that the bulk relation may be used in the well with $k=\pi/L$, and say what the second root of the quadratic equation means.
3. Check $E_1$ by successive substitution and by expansion in $\alpha$. What happens when nonparabolicity is strong?
4. Which effective mass, put into the parabolic level formula, reproduces $E_1$? Is it the mass that relates momentum to velocity?
5. How sensitive is $E_1$ to the width?
6. The parameters are close to those of GaAs. How far does the answer move if the walls are replaced by barriers of finite height?

## Solution

### 1. The two ground levels

The walls force the conduction envelope $f(z)$ to vanish at $z=0$ and $z=L$. Inside, $f=A\sin kz+B\cos kz$. The condition at $z=0$ gives $B=0$, and the condition at $z=L$ gives $\sin kL=0$, so $k=n\pi/L$ with $n=1,2,\dots$ For the ground level,

$$k=\frac{\pi}{5\ \text{nm}}=0.62832\ \text{nm}^{-1}.$$

The walls fix the wavevector, and the dispersion relation then turns it into an energy. With $\alpha=0$,

$$E_0=\frac{\hbar^2k^2}{2m}=\frac{0.038100\times(0.62832)^2}{0.067}\ \text{eV}=224.5\ \text{meV}.$$

With $\alpha\neq0$ the right-hand side of the dispersion relation is still $E_0$, because $k$ and $m$ are unchanged. The level therefore satisfies

$$\alpha E^2+E-E_0=0,\qquad E=\frac{-1\pm\sqrt{1+4\alpha E_0}}{2\alpha}.$$

An electron level lies above the conduction edge, so the plus sign is needed:

$$E_1=\frac{-1+\sqrt{1+4\alpha E_0}}{2\alpha}.$$

Since $\alpha$ is in eV⁻¹, $E_0$ must be entered in eV. Then $4\alpha E_0=0.5747$, the square root is $1.25487$, and

$$E_1=\frac{0.25487}{1.28}\ \text{eV}=199.1\ \text{meV}=3.19\times10^{-20}\ \text{J}.$$

Substitution confirms the root: $0.1991\times(1+0.64\times0.1991)=0.2245$. Nonparabolicity lowers the level by 25.4 meV, which is 11.3 % of the parabolic value. The sign follows from writing the relation as $E_1=E_0/(1+\alpha E_1)$: for positive $\alpha$ and $E_1$ the denominator exceeds one.

### 2. Why the bulk relation may be used

A dispersion relation describes an infinite crystal, so its use between walls needs a justification. Take a conduction band coupled to one valence band a gap $G$ below it, with envelopes $f$ and $g$ and a real coupling constant $P$:

$$Ef=-P\frac{dg}{dz},\qquad (E+G)\,g=P\frac{df}{dz}.$$

The second equation gives $g=Pf'/(E+G)$. Inserting this in the first and multiplying by $E+G$ gives

$$-P^2f''=E(E+G)f.$$

For $f=\sin kz$ we have $f''=-k^2f$, hence $P^2k^2=E(E+G)$. Dividing by $G$,

$$E\left(1+\frac{E}{G}\right)=\frac{P^2k^2}{G}.$$

This is the given relation if

$$\alpha=\frac1G,\qquad P^2=\frac{\hbar^2G}{2m}.$$

For the present numbers $G=1.5625$ eV and $P=0.9426$ eV nm.

An impenetrable wall is taken here to mean $f=0$, as in the one-band problem. The two-band equations do not force this choice: a wall that fixed a finite ratio $g/f$ instead would give a different $k$. With $f=0$ the valence envelope is $g\propto\cos kz$, which does not vanish there. Requiring $g=0$ as well would be too much: the two equations are of first order, so $f=g=0$ at one point would make both envelopes zero everywhere. With $f=0$ at both walls, $k=n\pi/L$ holds in the two-band model just as in the parabolic one.

As a numerical test, the two coupled equations were put on a grid with 400 interior points, with $f=0$ at the walls and $g$ left free, and diagonalized. The lowest positive energy is 199.12 meV, in agreement with the formula.

The valence part of the state measures how far the electron has departed from pure conduction-band character. From $g=Pk\cos kz/(E+G)$, and because $\sin^2$ and $\cos^2$ have equal integrals over the well,

$$\frac{\int g^2dz}{\int f^2dz}=\frac{P^2k^2}{(E+G)^2}=\frac{E(E+G)}{(E+G)^2}=\frac{E}{E+G}.$$

The valence share of the total weight is therefore

$$\frac{E/(E+G)}{1+E/(E+G)}=\frac{E}{2E+G},$$

which is 10.2 % for the ground level.

The second root also has a meaning. The roots of $\alpha E^2+E-E_0=0$ add up to $-1/\alpha=-G$, so the negative root is

$$E_-=-G-E_1=-1.7616\ \text{eV}.$$

The valence edge lies at $-G$. The negative root is the partner level in the valence band, as far below that edge as the electron level is above the conduction edge. This symmetry belongs to the two-band model; a real valence band has several branches.

### 3. Hand checks and the strong limit

**Successive substitution.** Start with $E=E_0$ and repeat $E\leftarrow E_0/(1+\alpha E)$. The first step is

$$\frac{224.5\ \text{meV}}{1+0.64\times0.2245}=196.3\ \text{meV},$$

and the next two give 199.4 and 199.1 meV. To see why this settles quickly, differentiate the right-hand side with respect to $E$ and use $E_0=E_1(1+\alpha E_1)$ at the solution:

$$-\frac{\alpha E_0}{(1+\alpha E_1)^2}=-\frac{\alpha E_1}{1+\alpha E_1}=-\frac{0.1274}{1.1274}=-0.113.$$

Near the solution each step reduces the error to about a ninth and reverses its sign, as the sequence shows.

**Expansion.** Put $x=\alpha E_0$ and $y=\alpha E$, so that $y+y^2=x$. Try $y=x+ax^2+bx^3$. Then $y^2=x^2+2ax^3$ through third order, and

$$y+y^2=x+(a+1)x^2+(b+2a)x^3.$$

The coefficients of $x^2$ and $x^3$ must vanish, so $a=-1$ and $b=2$. Dividing by $\alpha$,

$$E\approx E_0-\alpha E_0^2+2\alpha^2E_0^3.$$

The first correction alone gives 192.2 meV, which is 6.9 meV below the root. Adding the next term gives 201.5 meV, 2.4 meV above it. The quadratic formula is worth its square root here.

**Strong nonparabolicity.** When $4\alpha E_0\gg1$, the square root dominates the numerator of the formula and

$$E\approx\frac{\sqrt{4\alpha E_0}}{2\alpha}=\sqrt{\frac{E_0}{\alpha}}=Pk.$$

The last equality uses $E_0/\alpha=GE_0=P^2k^2$. The energy then grows linearly with $k$, and the level varies as $1/L$ instead of $1/L^2$. With $4\alpha E_0=0.57$ the present well is far from this limit. In the opposite limit, $\alpha\to0$, the expansion returns $E=E_0$.

### 4. Two different masses

Rewrite the dispersion relation as

$$E=\frac{\hbar^2k^2}{2m(1+\alpha E)}.$$

The mass that reproduces the level in the parabolic formula is therefore

$$m(1+\alpha E_1)=0.0755\,m_e .$$

The velocity is $v=(1/\hbar)\,dE/dk$. Differentiating $E+\alpha E^2=\hbar^2k^2/(2m)$ with respect to $k$ gives

$$(1+2\alpha E)\frac{dE}{dk}=\frac{\hbar^2k}{m},\qquad\text{so}\qquad \frac{\hbar k}{v}=m(1+2\alpha E).$$

At $E_1$ this velocity mass is $0.0841\,m_e$. The two masses differ because one describes the ratio of $k^2$ to $E$ and the other the local slope of the curve. Putting the velocity mass into the parabolic level formula would give 178.9 meV, about 20 meV too low.

### 5. Sensitivity to width

Since $E_0\propto L^{-2}$, we have $dE_0/dL=-2E_0/L$. Differentiating $E_1+\alpha E_1^2=E_0$ with respect to $L$ gives

$$(1+2\alpha E_1)\frac{dE_1}{dL}=-\frac{2E_0}{L},$$

$$\frac{dE_1}{dL}=-\frac{2\times224.5\ \text{meV}}{5\ \text{nm}\times1.25487}=-71.6\ \text{meV/nm}.$$

The parabolic slope would be $-2E_0/L=-89.8$ meV/nm, so nonparabolicity makes the level less sensitive to width as well as lower.

An atomic layer in GaAs, counted as one gallium plane plus one arsenic plane, is roughly 0.28 nm thick. Recalculating the level for a well thinner by that amount raises it by 21.6 meV. The linear estimate, $0.28\times71.6=20.0$ meV, is slightly smaller because the slope steepens as the well narrows. In this hard-wall model, one layer of width matters nearly as much as the whole nonparabolic correction.

### 6. Finite barriers

Let the barriers have height $V$ and a constant mass $m_b$, and place the origin at the centre of the well. Inside, eliminating $g$ as in part 2 leaves the factor

$$\frac{P^2}{E+G}=\frac{\hbar^2G}{2m(E+G)}=\frac{\hbar^2}{2m(1+\alpha E)}$$

in front of $f'$. The well therefore acts as a material of mass $m_w=m(1+\alpha E)$. At each interface $f$ and $f'$ divided by the local mass are continuous.

The ground state is even, with $f=\cos kz$ inside and $f=Be^{-\kappa(|z|-L/2)}$ outside, where $\kappa=\sqrt{2m_b(V-E)}/\hbar$. At $z=L/2$ the two conditions are

$$\cos\frac{kL}{2}=B,\qquad \frac{k}{m_w}\sin\frac{kL}{2}=\frac{\kappa}{m_b}B.$$

Dividing the second by the first,

$$\frac{k}{m_w}\tan\frac{kL}{2}=\frac{\kappa}{m_b}.$$

As $V\to\infty$ with $m_b$ held constant the right-hand side diverges, so $kL/2\to\pi/2$ and the hard-wall result returns. The limit depends on the kind of barrier. A two-band barrier with the same $P$, whose conduction edge rises and valence edge falls by the same diverging amount, fixes $|g/f|=1$ at the wall and gives about 139 meV instead of 199 meV.

For AlGaAs barriers take the rough values $V=0.3$ eV and $m_b=0.092\,m_e$. Solving the equation numerically, with $L$ held at 5 nm, gives 81.8 meV for $\alpha=0$ and 80.6 meV for $\alpha=0.64$ eV⁻¹. The envelope decays into the barriers over 1.37 nm, and 10.7 % of the weight of $f^2$ lies there. A separate diagonalization on a grid, with the same masses and barrier height, agrees with both levels to within 0.02 meV.

The finite barrier lowers the nonparabolic level by 118.5 meV, far more than nonparabolicity itself does. With the barrier mass held constant, it also reduces the nonparabolic lowering from 25.4 to 1.2 meV, for two reasons.

- The level is lower. At fixed $k$ the leading correction would be $\alpha E^2=0.64\times(0.0818)^2$ eV, or about 4.3 meV.
- The wavevector is no longer fixed. At a given energy, nonparabolicity multiplies $k$ by $s=\sqrt{1+\alpha E}$ but divides $k/m_w$ by $s$. In the matching condition the larger tangent is partly cancelled by the smaller prefactor. The tangent wins, because $\tan u/u$ increases with $u$ below $\pi/2$, so the level still falls. It falls by less than at fixed $k$ because $k$ itself rises: in the form $k\tan(kL/2)=m_w\kappa/m_b$ of the matching condition, both $m_w$ and $\kappa$ are larger than for $\alpha=0$. Between hard walls the prefactor plays no part.

The sign of so small a shift depends on the constant barrier mass. In a two-band barrier the mass at energy $E$ is $m_b[1-(V-E)/G_b]$, which is smaller than $m_b$ below the barrier edge. Take $m_b=0.092\,m_e$ at that edge and a rough barrier gap $G_b=2.02$ eV, which puts the barrier valence edge below that of the well, as in GaAs/AlGaAs. The level for $\alpha=0.64$ eV⁻¹ then becomes 83.2 meV, above the 81.8 meV found with both materials parabolic. Because $P$ now differs between well and barrier, the value also depends on the matching rule: requiring $g/f$ to be continuous instead gives 84.6 meV. The 1.2 meV lowering therefore describes nonparabolicity in the well alone and should not be carried over to a real GaAs/AlGaAs well.

### The result beside a real GaAs well

The mass 0.067 is typical of GaAs. The value $\alpha=0.64$ eV⁻¹ corresponds in the two-band model to a gap of 1.56 eV, somewhat above the rough room-temperature gap of 1.42 eV. Using $\alpha=1/(1.42\ \text{eV})=0.704$ eV⁻¹ at fixed edge mass moves the hard-wall level by only $-2.0$ meV. Temperature matters more: reducing $G$ by 0.1 eV, roughly the change between low temperature and 300 K, at fixed $P$ raises the hard-wall level by 10.6 meV, because the effect of the smaller edge mass $m=\hbar^2G/(2P^2)$ outweighs that of the larger $\alpha=1/G$. In the finite well of part 6, with $V$ and $m_b$ held fixed, the same change raises the level by only about 1.5 meV. Of the assumptions examined here, the one that a real GaAs/AlGaAs well breaks most severely is the hard wall, which moves the level from about 199 to about 81 meV for the barrier chosen here. The value 199 meV is thus the answer to the stated model and should not be used as a design value for such a well.

The second hard-wall level shows where the model loses its meaning for this material. Its parabolic value, 898 meV, falls to 638 meV. That is above the 0.3 eV barrier, so the barrier could not bind a state at this energy; the finite well of part 6 binds its second level much lower, near 270 meV. It is also above the edge of the side valleys of the conduction band, roughly 0.3 eV over the main minimum, which a single-valley dispersion leaves out.

## Calculated quantities

```
INPUTS
well width: 5.0 nm
edge mass: 0.067 m_e
alpha: 0.64 1/eV
hbar^2/(2 m_e): 0.038100 eV nm^2
HARD-WALL WELL
wavevector pi/L: 0.62832 1/nm
parabolic ground level: 224.50 meV
4 alpha E0: 0.57471
square root in the formula: 1.25487
nonparabolic ground level: 199.12 meV
ground level in joules x 1e20: 3.190 J
lowering: 25.38 meV
lowering relative to parabolic: 11.3 %
two-band matrix ground level: 199.12 meV
two-band gap 1/alpha: 1.5625 eV
two-band coupling P: 0.9426 eV nm
negative root: -1.7616 eV
valence weight: 10.2 %
HAND CHECKS
substitution 1: 196.29 meV
substitution 2: 199.44 meV
substitution 3: 199.08 meV
expansion, to alpha: 192.24 meV
expansion, to alpha^2: 201.51 meV
level mass m(1+alpha E): 0.07554 m_e
velocity mass m(1+2 alpha E): 0.08408 m_e
wrong level from velocity mass: 178.90 meV
slope dE/dL: -71.6 meV/nm
NEGLECTED EFFECTS (rough material values)
barrier height: 0.3 eV
barrier mass: 0.092 m_e
finite well, parabolic: 81.8 meV
finite well, nonparabolic: 80.6 meV
nonparabolic lowering there: 1.2 meV
change from finite barrier: -118.5 meV
envelope weight in barriers: 10.7 %
amplitude decay length: 1.37 nm
atomic layer: 0.28 nm
change, one layer thinner: 21.6 meV
gap reduction on warming: 0.1 eV
change from gap reduction: 10.6 meV
rough gap for other alpha: 1.42 eV
other alpha = 1/gap: 0.704 1/eV
change from other alpha: -2.0 meV
side-valley offset: 0.3 eV
second level, parabolic: 898.0 meV
second level, nonparabolic: 637.7 meV
thermal energy at 300 K: 25.9 meV
```
